# How wide is the thickness distribution when some flakes miss each ALD cycle?

**Question.** I want to coat graphite flakes with Al₂O₃ by atomic layer deposition and mix the powder between cycles. Suppose that in each cycle a flake either gets the full growth per cycle $g$, with probability $p$, or is missed altogether. What are the mean thickness and the relative standard deviation after $N$ cycles? And what exactly does the mixing do for me?

---

**Answer.** The mean thickness is $Npg$, and the relative standard deviation is

$$\frac{\sigma}{\mu}=\sqrt{\frac{1-p}{pN}} .$$

The mixing enters through one premise: that a flake's exposure in one cycle says nothing about its exposure in another. The derivation below shows where this premise is used, and then what happens when it is weakened.

## Premises and conventions

1. **All or nothing.** In one cycle a flake either receives saturating doses of both reactants, the aluminium precursor and the oxygen source, over its whole surface, or it receives neither. In the first case its film grows by $g$, in the second by zero.
2. **Constant growth.** The increment $g$ is the same for every flake and every exposure, including the first. A nucleation delay is thereby excluded.
3. **Constant probability.** The probability of exposure is $p$, with $0<p\le 1$, for every flake in every cycle.
4. **Complete mixing.** For a given flake, the outcomes of different cycles are independent.

The thickness $h$ of a flake's film means the deposited volume divided by the coated area, which is taken as constant. With this definition $g$ may be smaller than an atomic spacing.

The symbol $\mathrm E$ denotes the average over all possible exposure histories. I write $\mu=\mathrm E[h]$ for the mean thickness and $\sigma=\sqrt{\mathrm E[(h-\mu)^2]}$ for the standard deviation. The relative standard deviation is $\sigma/\mu$.

## Step 1: one cycle

Follow one flake. Let $X_n=1$ if it is exposed in cycle $n$ and $X_n=0$ if it is missed. By premise 3,

$$\mathrm E[X_n]=1\cdot p+0\cdot(1-p)=p .$$

Since $0^2=0$ and $1^2=1$, the variable satisfies $X_n^2=X_n$, and so $\mathrm E[X_n^2]=p$ as well. The variance of a single outcome is therefore

$$\mathrm E[(X_n-p)^2]=\mathrm E[X_n^2]-2p\,\mathrm E[X_n]+p^2=p-2p^2+p^2=p(1-p).$$

## Step 2: the mean after $N$ cycles

By premises 1 and 2, the thickness is $g$ times the number $K$ of exposures:

$$h=gK,\qquad K=\sum_{n=1}^{N}X_n .$$

The average of a sum is the sum of the averages, whether or not the terms are independent. Hence

$$\mu=g\sum_{n=1}^{N}\mathrm E[X_n]=Npg .$$

Premise 4 was not needed here. Mixing does not change the mean thickness as long as $p$ stays the same.

## Step 3: the variance after $N$ cycles

Subtract the mean from the thickness:

$$h-\mu=g\sum_{n=1}^{N}(X_n-p).$$

Squaring and averaging gives a double sum,

$$\sigma^2=g^2\sum_{m=1}^{N}\sum_{n=1}^{N}\mathrm E\big[(X_m-p)(X_n-p)\big].$$

For $m\neq n$, premise 4 lets the average of the product factor into the product of the averages:

$$\mathrm E\big[(X_m-p)(X_n-p)\big]=\mathrm E[X_m-p]\;\mathrm E[X_n-p]=0\cdot 0=0 .$$

What remains are the $N$ terms with $m=n$, each equal to $p(1-p)$ by Step 1. Thus

$$\sigma^2=Np(1-p)\,g^2,\qquad \sigma=g\sqrt{Np(1-p)} .$$

## Step 4: the relative standard deviation

Divide by the mean from Step 2:

$$\frac{\sigma}{\mu}=\frac{g\sqrt{Np(1-p)}}{Npg}=\sqrt{\frac{Np(1-p)}{N^2p^2}}=\sqrt{\frac{1-p}{pN}} .$$

The increment $g$ cancels. For $p=1$ the spread vanishes, because every flake is then coated in every cycle. For $p<1$ the absolute spread $\sigma$ grows as $\sqrt N$ while the mean grows as $N$, so four times as many cycles halve the relative spread.

To bring the relative standard deviation down to a chosen value $\delta>0$ or below, solve $\sqrt{(1-p)/(pN)}\le\delta$ for the number of cycles:

$$N\ge\frac{1-p}{p\,\delta^2}.$$

## The full distribution

The standard deviation alone does not tell you how many flakes fall below a required thickness. For that you need the probability of each value of $K$.

Take one particular history with $k$ exposures and $N-k$ misses. By independence its probability is the product $p^k(1-p)^{N-k}$, whatever the order of the outcomes. There are $\binom Nk$ ways to choose which cycles are the exposures, and these histories exclude one another. Their probabilities add up to

$$P(K=k)=\binom Nk p^k(1-p)^{N-k},\qquad k=0,1,\dots,N .$$

This is the binomial distribution. The probability that a flake has had fewer than $k_0$ exposures, and so carries a film thinner than $k_0g$, is

$$P(h<k_0g)=\sum_{k=0}^{k_0-1}\binom Nk p^k(1-p)^{N-k}.$$

## From one flake to the batch

So far $\sigma$ describes the possible histories of one flake. What you would measure is the spread among many flakes in one batch. To connect the two, add a fifth premise: the $M\ge2$ flakes in the measured sample have mutually independent histories.

Let $h_i$ be the thickness on flake $i$, let $\bar h$ be the sample average, and define the sample variance as

$$s^2=\frac1{M-1}\sum_{i=1}^{M}(h_i-\bar h)^2 .$$

With the deviations $d_i=h_i-\mu$, whose sample average is $\bar h-\mu$, the sum becomes

$$\sum_{i=1}^{M}(h_i-\bar h)^2=\sum_{i=1}^{M}d_i^2-\frac1M\Big(\sum_{i=1}^{M}d_i\Big)^2 .$$

The first term on the right has the average $M\sigma^2$. In the second, the cross terms $d_id_j$ with $i\neq j$ average to zero by independence, so the squared sum also has the average $M\sigma^2$. Therefore

$$\mathrm E[s^2]=\frac{M\sigma^2-\sigma^2}{M-1}=\sigma^2 .$$

The expected sample variance equals the variance of one flake's thickness. This holds for exact thickness values.

## What the mixing does

Now replace premise 4 by a model of incomplete mixing. The first outcome is drawn with exposure probability $p$. Between one cycle and the next, one of two things happens:

- with probability $r$ the flake stays where it is, and its next outcome repeats the last one;
- with probability $1-r$ it is moved, and its next outcome is drawn afresh with exposure probability $p$.

All moves and draws are independent of one another. If the exposure probability is $p$ in one cycle, it is $rp+(1-r)p=p$ in the next. It is therefore $p$ in every cycle, and the mean remains $Npg$.

**Correlation between cycles.** Consider two cycles separated by $k$ intervals. With probability $r^k$ the flake was not moved in any of them, and the two outcomes are identical. Otherwise the later outcome comes from a fresh draw and is independent of the earlier one. Hence

$$\mathrm E[X_nX_{n+k}]=r^kp+(1-r^k)p^2 .$$

Subtracting $p^2$ gives the covariance

$$\mathrm E\big[(X_n-p)(X_{n+k}-p)\big]=p(1-p)\,r^k .$$

**Variance.** In the double sum of Step 3, the separation $k\ge1$ occurs for $N-k$ pairs of cycles, and each pair appears twice. So

$$\sigma^2=p(1-p)g^2S,\qquad S=N+2\sum_{k=1}^{N-1}(N-k)r^k .$$

For $0\le r<1$ the sum can be done in closed form. The factor $N-k$ counts the integers $m$ from $k$ to $N-1$, which allows the sum to be rearranged into geometric sums:

$$\sum_{k=1}^{N-1}(N-k)r^k=\sum_{m=1}^{N-1}\sum_{k=1}^{m}r^k=\sum_{m=1}^{N-1}\frac{r(1-r^m)}{1-r}=\frac{r}{1-r}\left[N-\frac{1-r^N}{1-r}\right].$$

In the last step the term $m=0$, which is zero, was included to make the geometric sum run from $0$ to $N-1$. Inserting the result gives

$$S=N\,\frac{1+r}{1-r}-\frac{2r(1-r^N)}{(1-r)^2},\qquad \frac{\sigma}{\mu}=\frac1N\sqrt{\frac{1-p}{p}\,S}.$$

Three cases show the role of mixing:

- **Complete mixing, $r=0$.** Then $S=N$, and the result of Step 4 returns.
- **No mixing, $r=1$.** The original sum gives $S=N+N(N-1)=N^2$, so $\sigma/\mu=\sqrt{(1-p)/p}$. The relative spread does not fall with the number of cycles. A flake is exposed every time or never.
- **Partial mixing, fixed $0<r<1$.** As $N\to\infty$, $S/N$ tends to $(1+r)/(1-r)$. The relative spread still falls as $1/\sqrt N$, with a prefactor larger than that for complete mixing by $\sqrt{(1+r)/(1-r)}$.

Mixing thus leaves the average number of exposures unchanged and lets lucky and unlucky cycles offset each other on the same flake.

## Comparing processes at the same mean thickness

Return to complete mixing. If you lower $p$ but add cycles to keep the mean thickness $\mu$ fixed, then $N=\mu/(pg)$, where the values are chosen so that $N$ is an integer. Substitution into the main result gives

$$\frac{\sigma}{\mu}=\sqrt{\frac{(1-p)g}{\mu}}<\sqrt{\frac g\mu}.$$

At fixed mean thickness, the relative spread stays below $\sqrt{g/\mu}$ however small $p$ is. The price of a small $p$ is the number of cycles, which grows as $1/p$.

## Numerical illustration: Al₂O₃ on graphite flakes

Take a model batch of graphite flakes that receives 100 cycles of Al₂O₃ deposition. The growth per exposure is assumed to be $g=$ 0.1 nm, and the exposure probability is assumed to be $p=$ 0.8. For the case of partial mixing, the probability of staying in place is assumed to be $r=$ 0.5.

The mean thickness is $Npg=$ 8 nm in all three cases. The spreads follow from the formulas above:

| Mixing between cycles | $r$ | $\sigma$ (nm) | $\sigma/\mu$ (%) |
|---|---:|---:|---:|
| complete | 0 | 0.400 | 5 |
| partial | 0.5 | 0.688 | 8.60 |
| none | 1 | 4 | 50 |

Suppose that the application requires at least 7 nm, which corresponds to 70 exposures. With complete mixing, the binomial sum gives a probability of 0.606 % that a flake falls short. Without mixing, a flake remains bare with probability 20 %, and otherwise carries 10 nm. The mean is the same, but the probability of an inadequate coating is larger by a factor of 33.

These figures are those of the model batch with the assumed $g$, $p$ and $r$.